# The noise strength that maximizes a driven magnetic bit's output: verification in Python

```python
"""
Stochastic resonance of a bistable magnetic bit.
Result under test: the output at angular frequency omega is largest at
    k_B T = E_b / L,  L = ln( 2 alpha gamma' B_K / (sqrt(pi) omega) ),
with an error of order 1/L in sigma = E_b/(k_B T).
E_b: barrier, m: moment, B_K = 2 E_b/m: anisotropy field, alpha: damping,
gamma' = gamma/(1+alpha^2), x: cosine of the angle to the easy axis.
The output is the amplitude of <x> at omega for a weak field B1 cos(omega t).
The reference is the full Fokker-Planck equation in Legendre moments <P_n(x)>,
which does not use the two-state picture.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

kB, hbar, eV = const.k, const.hbar, const.e
gamma = const.physical_constants["electron gyromag. ratio"][0]

# ---------- Fokker-Planck equation in Legendre moments ----------
ORDER = 60
n = np.arange(ORDER + 1)
times_x = np.zeros((ORDER + 1, ORDER + 1))     # x P_n
field_op = np.zeros_like(times_x)              # (1-x^2) dP_n/dx
for j in n:
    if j < ORDER:
        times_x[j, j + 1] = (j + 1) / (2 * j + 1)
        field_op[j, j + 1] = -j * (j + 1) / (2 * j + 1)
    if j > 0:
        times_x[j, j - 1] = j / (2 * j + 1)
        field_op[j, j - 1] = j * (j + 1) / (2 * j + 1)
aniso_op = 2 * field_op @ times_x
identity = np.eye(ORDER)


def generator(sigma, xi=0.0):
    """Moment dynamics in units of the rotational diffusion rate."""
    return -np.diag(n * (n + 1.0)) + sigma * aniso_op + xi * field_op


def response(sigma, xi_bias, omega_over_D):
    """Complex amplitude of <x> per unit m B1/(k_B T)."""
    A = generator(sigma, xi_bias)
    rest = np.linalg.solve(A[1:, 1:], -A[1:, 0])
    source = (field_op @ np.concatenate(([1.0], rest)))[1:]
    return np.linalg.solve(1j * omega_over_D * identity - A[1:, 1:], source)[0]


def slow_rate(sigma, xi=0.0):
    """Slowest relaxation rate in units of the diffusion rate."""
    return -np.max(np.linalg.eigvals(generator(sigma, xi)[1:, 1:]).real)


# ---------- test: stochastic precession gives this equation ----------
rng = np.random.default_rng(7)
damp, sig_mc, dt, steps, walkers = 0.3, 2.0, 0.02, 500, 20000


def cross(a, b):
    return np.array([a[1] * b[2] - a[2] * b[1],
                     a[2] * b[0] - a[0] * b[2],
                     a[0] * b[1] - a[1] * b[0]])


def turn(spin, kick):
    c = cross(spin, kick)
    return -(c + damp * cross(spin, c)) / (1 + damp**2)


# time in 1/(gamma B_K), field in B_K; noise mu = alpha k_B T/(gamma m)
spin = np.zeros((3, walkers))
spin[2] = 1.0
mu_reduced = damp / (2 * sig_mc)
for _ in range(steps):
    noise = rng.normal(0.0, np.sqrt(2 * mu_reduced * dt), (3, walkers))
    kick = noise.copy()
    kick[2] += spin[2] * dt
    first = turn(spin, kick)
    trial = spin + first
    kick = noise.copy()
    kick[2] += trial[2] * dt
    spin = spin + 0.5 * (first + turn(trial, kick))
    spin /= np.sqrt((spin**2).sum(axis=0))
diffusion_time = damp / (1 + damp**2) / (2 * sig_mc) * dt * steps
moments = expm(diffusion_time * generator(sig_mc)) @ np.ones(ORDER + 1)
mc_x = spin[2].mean()
mc_p2 = (1.5 * spin[2]**2 - 0.5).mean()
# statistical error is about 0.005
assert abs(mc_x - moments[1]) < 0.025
assert abs(mc_p2 - moments[2]) < 0.025

# ---------- test: hopping rate and its field dependence ----------
rate_excess = []
for s in (8.0, 12.0, 16.0):
    formula = 4 * s**1.5 * np.exp(-s) / np.sqrt(np.pi)
    rate_excess.append(s * (formula / slow_rate(s) - 1))
# the leading rate law is too high by a relative amount near 1/sigma
assert all(0.9 < e < 1.6 for e in rate_excess)
field_ratio = slow_rate(12.0, 1.0) / slow_rate(12.0)
assert abs(field_ratio / np.cosh(1.0) - 1) < 0.08   # finite-barrier terms


# ---------- test: closed form for the optimum at several frequencies ----------
def log_output(sigma, w):
    """w = omega/(alpha gamma' B_K); fixed barrier and field."""
    return np.log(sigma * abs(response(sigma, 0.0, 2 * sigma * w)))


def best_sigma(w, L, h=0.05):    # the finite step h puts the root slightly low
    return brentq(lambda s: log_output(s + h, w) - log_output(s - h, w),
                  L - 1, L + 1, xtol=1e-8)


L_list = (9.0, 11.5, 14.0)
shifts = []
for L_try in L_list:
    w_try = 2 / np.sqrt(np.pi) * np.exp(-L_try)
    shifts.append(best_sigma(w_try, L_try) - L_try)
    assert abs(shifts[-1]) < 0.8 / L_try
assert abs(shifts[2]) < abs(shifts[0])

# ---------- worked example ----------
diameter, thickness = 20e-9, 1.5e-9
Ms, K_net, alpha = 1.0e6, 1.0e5, 0.02
B1, freq = 1e-3, 1e3
omega = 2 * np.pi * freq
volume = np.pi * diameter**2 / 4 * thickness
m, E_b = Ms * volume, K_net * volume
B_K = 2 * E_b / m
gamma_p = gamma / (1 + alpha**2)
attempt = 2 * alpha * gamma_p * B_K / np.sqrt(np.pi)
L = np.log(attempt / omega)
T_opt = E_b / (kB * L)


def hop_rate(T):
    s = E_b / (kB * T)
    return attempt * np.sqrt(s) * np.exp(-s)


def output_two_state(T):
    r = hop_rate(T)
    return m * B1 / (kB * T) * r / np.hypot(r, omega)


def output_full(T, barrier=E_b, moment=m, bias=0.0):
    D = alpha * gamma_p * kB * T / moment
    z = response(barrier / (kB * T), moment * bias / (kB * T), omega / D)
    return moment * B1 / (kB * T) * z


def peak(function):
    res = minimize_scalar(lambda T: -abs(function(T)), bounds=(200, 450),
                          method="bounded", options={"xatol": 1e-4})
    return res.x, -res.fun


# stationarity condition of the two-state output, checked by direct search
sigma_cond = brentq(lambda s: (attempt / omega)**2 * s * np.exp(-2 * s)
                    - (s - 1.5), 1.5, 40)
T_two, A_two = peak(output_two_state)
assert abs(E_b / (kB * T_two) - sigma_cond) < 1e-3
T_full, A_full = peak(output_full)
assert abs(T_opt / T_full - 1) < 0.01

w_example = omega / (alpha * gamma_p * B_K)
scan = np.array([log_output(s, w_example) for s in np.linspace(0.5, 20, 80)])
turns = np.sum(np.diff(np.sign(np.diff(scan))) != 0)
assert turns == 1                                   # one single maximum

A_closed = m * B1 / E_b * L / np.sqrt(1 + 1 / L)
lag_closed = np.degrees(np.arctan(1 / np.sqrt(L)))
lag_full = -np.degrees(np.angle(output_full(T_opt)))
assert abs(A_closed / abs(output_full(T_opt)) - 1) < 2.5 / L
assert abs(lag_closed - lag_full) < 3
table = []
for T in (200.0, 250.0, 300.0, 350.0, 450.0):
    a2, af = output_two_state(T), abs(output_full(T))
    assert abs(a2 / af - 1) < 2.5 * kB * T / E_b    # terms of order 1/sigma
    table.append((T, a2, af))

# rule of one switch per half period: escape rate r/2 = 2 f
T_rule = brentq(lambda T: hop_rate(T) / 2 - 2 * freq, 150, 400)
A_rule = abs(output_full(T_rule))
assert A_rule < 0.95 * A_full

# ---------- neglected effects ----------
# finite drive: periodic solution with harmonics -3..3
sig, xi1 = E_b / (kB * T_opt), m * B1 / (kB * T_opt)
harm = np.arange(-3, 4)
A0 = generator(sig)
w_D = omega * m / (alpha * gamma_p * kB * T_opt)
neighbours = np.eye(7, k=1) + np.eye(7, k=-1)
big = (np.kron(np.diag(1j * w_D * harm), identity)
       - np.kron(np.eye(7), A0[1:, 1:])
       - xi1 / 2 * np.kron(neighbours, field_op[1:, 1:]))
src = np.zeros((7, ORDER), dtype=complex)
src[3] = A0[1:, 0]
src[2] = src[4] = xi1 / 2 * field_op[1:, 0]
periodic = np.linalg.solve(big, src.ravel()).reshape(7, ORDER)
nonlinear = 2 * abs(periodic[4, 0]) / abs(output_full(T_opt)) - 1
assert abs(nonlinear) < xi1**2

stray = 5e-3
T_bias, A_bias = peak(lambda T: output_full(T, bias=stray))

# transverse stray field: lowest saddle minus well bottom
sine = np.linspace(0, 1, 20001)
energy = E_b * sine**2 - m * stray * sine
barrier_change = (energy[-1] - energy.min()) / E_b - 1

# softening: M = M0 (1-(T/Tc)^1.5), barrier as M^2, anchored at 300 K
T_curie = 1000.0


def softened(T):
    q = (1 - (T / T_curie)**1.5) / (1 - (300 / T_curie)**1.5)
    return output_full(T, barrier=E_b * q**2, moment=m * q)


T_soft, A_soft = peak(softened)
stiffness = 15e-12
wall_barrier = 4 * np.sqrt(stiffness * K_net) * diameter * thickness
quantum_T = hbar * gamma * B_K / kB
noise_field = np.sqrt(4 * alpha * kB * T_opt / (gamma * m))

# ---------- output ----------
print("TESTS")
print(f"simulated <x>, <P2>: {mc_x:.3f}, {mc_p2:.3f}")
print(f"Fokker-Planck <x>, <P2>: {moments[1]:.3f}, {moments[2]:.3f}")
print("sigma*(rate formula/full - 1), sigma=8,12,16:",
      ", ".join(f"{e:.2f}" for e in rate_excess))
print(f"rate ratio with field, xi=1, sigma=12: {field_ratio:.3f}")
print(f"cosh(1): {np.cosh(1.0):.3f}")
for L_try, d in zip(L_list, shifts):
    print(f"L = {L_try:.1f}: full optimum sigma - L (finite step) = {d:.4f}")
print("EXAMPLE INPUTS")
print(f"diameter, thickness: {diameter*1e9:.1f}, {thickness*1e9:.1f} nm")
print(f"magnetisation: {Ms/1e3:.0f} kA/m")
print(f"net anisotropy: {K_net/1e3:.0f} kJ/m^3")
print(f"damping: {alpha:.2f}")
print(f"drive amplitude: {B1*1e3:.1f} mT; frequency: {freq/1e3:.1f} kHz")
print("EXAMPLE RESULTS")
print(f"gyromagnetic ratio: {gamma:.5e} rad/(s T)")
print(f"volume: {volume*1e27:.1f} nm^3")
print(f"moment: {m:.4e} A m^2")
print(f"barrier: {E_b/eV:.4f} eV = {E_b:.4e} J")
print(f"anisotropy field: {B_K*1e3:.1f} mT")
print(f"rate prefactor a: {attempt:.4e} 1/s")
print(f"omega: {omega:.1f} rad/s")
print(f"L: {L:.3f}")
print(f"optimal noise energy E_b/L: {kB*T_opt/eV*1e3:.2f} meV")
print(f"optimal temperature, closed form: {T_opt:.1f} K")
print(f"two-state condition: sigma {sigma_cond:.3f}, T {T_two:.1f} K")
print(f"full Fokker-Planck optimum: {T_full:.1f} K")
print(f"noise field density at optimum: {noise_field*1e9:.1f} nT/sqrt(Hz)")
print(f"m B1/(k_B T) at optimum: {xi1:.4f}")
print(f"leading-order relaxation rate r at optimum: {hop_rate(T_opt):.0f} 1/s")
print(f"r/omega: {hop_rate(T_opt)/omega:.3f}")
print(f"switches per period, leading-order rate: {hop_rate(T_opt)/2/freq:.2f}")
print(f"peak output, closed form: {A_closed:.4f}; full: {A_full:.4f}")
print(f"phase lag, closed form: {lag_closed:.1f}; full: {lag_full:.1f} deg")
for T, a2, af in table:
    print(f"T = {T:.0f} K: output two-state {a2:.4f}, full {af:.4f}")
print(f"half-period rule, leading-order rate: T {T_rule:.1f} K, full output {A_rule:.4f}")
print("NEGLECTED EFFECTS")
print(f"stray field assumed: {stray*1e3:.1f} mT")
print(f"along axis: optimum {T_bias:.1f} K, output {A_bias:.4f}")
print(f"transverse: barrier change {100*barrier_change:.2f} %")
print(f"softening, Curie scale {T_curie:.0f} K: optimum {T_soft:.1f} K, "
      f"output {A_soft:.4f}")
print(f"finite-drive change of output: {100*nonlinear:.3f} %")
print(f"energy of an unconfined full wall, stiffness {stiffness*1e12:.0f} pJ/m: "
      f"{wall_barrier/eV:.3f} eV")
print(f"quantum scale hbar gamma B_K/k_B: {quantum_T:.3f} K")
print("done: every assertion held")
```

Output:

```
TESTS
simulated <x>, <P2>: 0.516, 0.312
Fokker-Planck <x>, <P2>: 0.518, 0.309
sigma*(rate formula/full - 1), sigma=8,12,16: 1.31, 1.19, 1.13
rate ratio with field, xi=1, sigma=12: 1.454
cosh(1): 1.543
L = 9.0: full optimum sigma - L (finite step) = 0.0506
L = 11.5: full optimum sigma - L (finite step) = 0.0331
L = 14.0: full optimum sigma - L (finite step) = 0.0245
EXAMPLE INPUTS
diameter, thickness: 20.0, 1.5 nm
magnetisation: 1000 kA/m
net anisotropy: 100 kJ/m^3
damping: 0.02
drive amplitude: 1.0 mT; frequency: 1.0 kHz
EXAMPLE RESULTS
gyromagnetic ratio: 1.76086e+11 rad/(s T)
volume: 471.2 nm^3
moment: 4.7124e-19 A m^2
barrier: 0.2941 eV = 4.7124e-20 J
anisotropy field: 200.0 mT
rate prefactor a: 7.9445e+08 1/s
omega: 6283.2 rad/s
L: 11.748
optimal noise energy E_b/L: 25.04 meV
optimal temperature, closed form: 290.5 K
two-state condition: sigma 11.815, T 288.9 K
full Fokker-Planck optimum: 289.7 K
noise field density at optimum: 62.2 nT/sqrt(Hz)
m B1/(k_B T) at optimum: 0.1175
leading-order relaxation rate r at optimum: 21535 1/s
r/omega: 3.427
switches per period, leading-order rate: 10.77
peak output, closed form: 0.1128; full: 0.1018
phase lag, closed form: 16.3; full: 17.8 deg
T = 200 K: output two-state 0.0035, full 0.0031
T = 250 K: output two-state 0.0658, full 0.0570
T = 300 K: output two-state 0.1115, full 0.1006
T = 350 K: output two-state 0.0974, full 0.0867
T = 450 K: output two-state 0.0758, full 0.0647
half-period rule, leading-order rate: T 252.8 K, full output 0.0630
NEGLECTED EFFECTS
stray field assumed: 5.0 mT
along axis: optimum 296.0 K, output 0.0767
transverse: barrier change -4.94 %
softening, Curie scale 1000 K: optimum 294.8 K, output 0.1013
finite-drive change of output: -0.270 %
energy of an unconfined full wall, stiffness 15 pJ/m: 0.917 eV
quantum scale hbar gamma B_K/k_B: 0.269 K
done: every assertion held
```
